# Why a Hafnia Transistor's Memory Window Opens After a Delay: test program

```python
"""
Result under test: in an n-channel ferroelectric transistor the threshold is
    V_T = V_T0 - s/C_F,   s = P + (trapped sheet charge),
capture through the interlayer, by an assumed law steep in field, cancels the
switched polarization during the positive pulse, and the window, if enough
electrons escape, opens after the pulse at
    t_open = tau_2 exp(-gamma) (tau_1/tau_2)**f_star,
where f_star is the fraction of the escaping electrons still trapped at opening.
Symbols: P polarization (positive towards silicon), C_F ferroelectric capacitance,
C_S series capacitance of ferroelectric and interlayer, tau_1 and tau_2 the
shortest and longest emission times, gamma Euler's constant.
Internal units: V, nm, us, uC/cm2, uF/cm2, V/nm (1 V/nm = 10 MV/cm).
With these units 1 A/cm2 equals 1 uC/cm2 per us.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import exp1

EPS0 = const.epsilon_0 * 1e11          # uC/cm2 per V/nm
Q = const.e * 1e6                      # uC
KB = const.k / const.e                 # eV/K
GAMMA = np.euler_gamma

# chosen model parameters
T = 300.0
VT = KB * T
t_fe, t_il = 10.0, 0.8                 # nm
eps_fe, eps_il, eps_si = 30 * EPS0, 3.9 * EPS0, 11.7 * EPS0
doping, n_intrinsic = 1e17, 1e10       # cm^-3
v_fb = -0.4                            # V
p_rem = 10.0                           # uC/cm2
s_erased = -2.5                        # net charge of erased state, assumed constant
v_pulse, t_pulse, tau_switch = 3.5, 10.0, 0.2
psi_on = 1.2                           # silicon band bending in the pulse, V
j_ref, e_ref, e_slope = 10.0, 1.0, 0.1  # A/cm2, V/nm, V/nm
n_escape = 2.5e13                      # cm^-2
tau_1, tau_2 = 1.0, 1e5                # us
n_threshold = 1e11                     # inversion density defining V_T, cm^-2
c_fe, c_il = eps_fe / t_fe, eps_il / t_il
c_s = 1 / (1 / c_fe + 1 / c_il)
delta_p = 2 * p_rem

# ---------- finite-volume Poisson solver for the whole stack ----------
cells_fe, cells_il, cells_si = 20, 8, 137
h = np.concatenate([np.full(cells_fe, t_fe / cells_fe),
                    np.full(cells_il, t_il / cells_il),
                    0.02 * 1.05 ** np.arange(cells_si)])
coupling = np.concatenate([np.full(cells_fe, eps_fe), np.full(cells_il, eps_il),
                           np.full(cells_si, eps_si)]) / h
surface = cells_fe + cells_il          # node at the silicon surface
si_volume = np.zeros(len(h) + 1)
si_volume[surface:-1] += h[surface:] / 2
si_volume[surface + 1:] += h[surface:] / 2
n_bulk = n_intrinsic ** 2 / doping
per_nm = Q * 1e-7                      # cm^-3 to uC/cm2 per nm


def solve_stack(v_gate, polarization, sheet, depth=0.0):
    """Potential at all nodes; the trapped sheet lies 'depth' nm inside the hafnia."""
    phi = np.zeros(len(h) + 1)
    phi[0] = v_gate - v_fb
    pol = np.zeros(len(h))
    pol[:cells_fe] = polarization
    fixed = np.zeros(len(h) + 1)
    fixed[cells_fe - int(round(depth * cells_fe / t_fe))] = sheet
    for _ in range(500):
        x = np.clip(phi, -3, 3) / VT
        holes, electrons = doping * np.exp(-x), n_bulk * np.exp(x)
        rho = per_nm * (holes - doping - electrons + n_bulk)
        slope = -per_nm * (holes + electrons) / VT
        flux = coupling * (phi[:-1] - phi[1:]) + pol
        residual = flux[:-1] - flux[1:] + fixed[1:-1] + (si_volume * rho)[1:-1]
        band = np.zeros((3, len(h) - 1))
        band[0, 1:] = coupling[1:-1]
        band[2, :-1] = coupling[1:-1]
        band[1] = -coupling[:-1] - coupling[1:] + (si_volume * slope)[1:-1]
        step = solve_banded((1, 1), band, -residual)
        change = np.max(np.abs(step))
        si = step[surface - 1:]
        step[surface - 1:] = np.sign(si) * VT * np.log1p(np.abs(si) / VT)
        phi[1:-1] += step
        if change < 1e-9:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def threshold(polarization, sheet, depth=0.0):
    def excess(v_gate):
        phi = solve_stack(v_gate, polarization, sheet, depth)
        density = np.sum(si_volume * n_bulk * np.exp(np.clip(phi, -3, 3) / VT))
        return np.log(density * 1e-7 / n_threshold)
    return brentq(excess, -4, 6, xtol=1e-8)


def field_il(phi):
    return (phi[cells_fe] - phi[surface]) / t_il


def field_fe(phi, polarization_side_voltage=None):
    return (phi[0] - phi[cells_fe]) / t_fe


v_t0 = threshold(0.0, 0.0)
for pol, sheet, depth in [(-10, 7.5, 0), (10, -12, 0), (10, -9, 0), (0, -3, 1), (5, -6, 2)]:
    law = v_t0 - (pol + sheet * (1 - depth / t_fe)) / c_fe
    assert abs(threshold(pol, sheet, depth) - law) < 1e-5

# ---------- capture during the pulse ----------
def pulse_field(s, psi=psi_on):
    return c_s / eps_il * (v_pulse - v_fb - psi + s / c_fe)


def run_pulse(dp):
    def rate(t, s):
        switching = dp / tau_switch * np.exp(-t / tau_switch)
        return switching - j_ref * np.exp((pulse_field(s) - e_ref) / e_slope)
    out = solve_ivp(rate, (0, t_pulse), [s_erased], method="Radau",
                    rtol=1e-8, atol=1e-10, max_step=0.05)
    assert out.success
    return out.y[0]


def end_field(dp):
    scale = eps_il * c_fe / c_s * e_slope
    lag = tau_switch * (np.log(dp / scale) + GAMMA)
    return e_ref - e_slope * np.log(j_ref * (t_pulse - lag) / scale), lag


history = run_pulse(delta_p)
s_end = history[-1]
e_end, lag_time = end_field(delta_p)
assert abs(pulse_field(s_end) - e_end) < 1e-4
s_end_half = run_pulse(delta_p / 2)[-1]
assert abs(pulse_field(s_end_half) - end_field(delta_p / 2)[0]) < 1e-4
vt_after = v_t0 - s_end / c_fe
vt_after_half = v_t0 - s_end_half / c_fe
assert abs(vt_after - vt_after_half) < 0.01 * (delta_p / 2) / c_fe
vt_law = v_t0 + v_pulse - v_fb - psi_on - eps_il * e_end / c_s
assert abs(vt_after - vt_law) < 1e-3
peak_field = np.max(pulse_field(history))
captured = (delta_p - (s_end - s_erased)) / Q
assert n_escape < captured

# the field relation against the stack solution, with the latter's own band bending
phi_pulse = solve_stack(v_pulse, p_rem, s_end - p_rem)
assert abs(field_il(phi_pulse) - pulse_field(s_end, phi_pulse[surface])) < 1e-6

# ---------- escape after the pulse ----------
vt_erased = v_t0 - s_erased / c_fe
window_0 = vt_erased - vt_after
recovery = Q * n_escape / c_fe
window_final = window_0 + recovery
assert window_0 < 0 < window_final
attempt_time = 1e-7                    # us, chosen attempt time for thermal emission
barrier_1, barrier_2 = VT * np.log(np.array([tau_1, tau_2]) / attempt_time)
levels = 4000
barriers = barrier_1 + (barrier_2 - barrier_1) * (np.arange(levels) + 0.5) / levels


def remaining_sum(t, temperature=T):
    return np.mean(np.exp(-t / (attempt_time * np.exp(barriers / (KB * temperature)))))


def remaining(t):
    return (exp1(t / tau_2) - exp1(t / tau_1)) / np.log(tau_2 / tau_1)


for t in [0.3, 10.0, 1e3, 3e4]:
    assert abs(remaining_sum(t) - remaining(t)) < 1e-5


def delay_for(window, temperature=T, amplitude=recovery):
    def gap(log_t):
        return window_0 + amplitude * (1 - remaining_sum(np.exp(log_t), temperature)) - window
    return np.exp(brentq(gap, np.log(1e-5), np.log(1e7)))


f_star = 1 - abs(window_0) / recovery
t_open = tau_2 * np.exp(-GAMMA) * (tau_1 / tau_2) ** f_star
t_open_sum = delay_for(0.0)
assert abs(t_open / t_open_sum - 1) < 0.02
t_half_volt = delay_for(0.5)

# stack electrostatics with the opening-time formula, capture and emission laws assumed:
# at the predicted time the two states have nearly equal thresholds
s_open = s_end + Q * n_escape * (1 - remaining_sum(t_open))
vt_prog_open = threshold(p_rem, s_open - p_rem)
vt_erased_num = threshold(-p_rem, s_erased + p_rem)
assert abs(vt_prog_open - vt_erased_num) < 0.01

# ---------- fields at zero gate voltage ----------
# classical hole statistics; confinement and degeneracy would weaken the outward field
s_final = s_end + Q * n_escape
phi_start = solve_stack(0.0, p_rem, s_end - p_rem)
phi_final = solve_stack(0.0, p_rem, s_final - p_rem)
phi_bare = solve_stack(0.0, p_rem, s_erased + delta_p - p_rem)
phi_erased = solve_stack(0.0, -p_rem, s_erased + p_rem)
assert field_il(phi_start) < 0 < field_il(phi_pulse)
assert abs(field_il(phi_final)) < 0.2 * abs(field_il(phi_start))
coercive = 0.1                         # V/nm, rough typical value
assert field_fe(phi_bare) < -coercive
assert field_fe(phi_final) > -coercive and field_fe(phi_erased) < coercive

# ---------- sizes of neglected effects ----------
# confinement (triangular well, half the inversion field) and 2D degeneracy
q_dep = np.sqrt(2 * eps_si * per_nm * doping * 2 * VT * np.log(doping / n_intrinsic))
n_channel = (eps_il * e_end - q_dep) / Q
well_field = (Q * n_channel / 2 + q_dep) / eps_si * 1e9
m_z, m_xy = 0.916 * const.m_e, 0.19 * const.m_e
subband = ((const.hbar ** 2 / (2 * m_z)) ** (1 / 3)
           * (9 * np.pi / 8 * const.e * well_field) ** (2 / 3) / const.e)
fermi_2d = n_channel * 1e4 * np.pi * const.hbar ** 2 / (2 * m_xy) / const.e
psi_quantum = 0.56 + VT * np.log(doping / n_intrinsic) + subband + fermi_2d
assert abs(psi_quantum - psi_on) < 0.1

# emission speeded by the outward interlayer field, normalized at the opening field
s_grid = np.linspace(s_end, s_final, 25)
outward = np.array([-field_il(solve_stack(0.0, p_rem, s - p_rem)) for s in s_grid])
outward_open = np.interp(s_erased, s_grid, outward)


def field_delay(clock_end):
    clock = np.geomspace(1e-4, clock_end, 4000)
    s = s_end + Q * n_escape * (1 - remaining(clock))
    speed = np.exp((np.interp(s, s_grid, outward) - outward_open) / e_slope)
    return trapezoid(clock / speed, np.log(clock))


t_open_field, t_half_field = field_delay(t_open_sum), field_delay(t_half_volt)
t_open_deep = delay_for(0.0, amplitude=0.9 * recovery)
t_open_hot = delay_for(0.0, temperature=358.0)


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}")


show("hafnia thickness", t_fe, "nm", ".1f")
show("interlayer thickness", t_il, "nm", ".1f")
show("relative permittivity hafnia", eps_fe / EPS0, "(none)", ".1f")
show("relative permittivity interlayer", eps_il / EPS0, "(none)", ".1f")
show("acceptor density", doping, "cm^-3", ".1e")
show("flat-band voltage", v_fb, "V", ".2f")
show("pulse voltage", v_pulse, "V", ".2f")
show("pulse length", t_pulse, "us", ".1f")
show("switching time constant", tau_switch, "us", ".2f")
show("switched polarization", delta_p, "uC/cm2", ".1f")
show("net charge erased", s_erased, "uC/cm2", ".2f")
show("band bending in pulse, chosen", psi_on, "V", ".2f")
show("capture current at reference field", j_ref, "A/cm2", ".1f")
show("reference field", 10 * e_ref, "MV/cm", ".1f")
show("capture field slope E_0", 10 * e_slope, "MV/cm", ".1f")
show("escaping electrons", n_escape, "cm^-2", ".2e")
show("shortest emission time", tau_1, "us", ".1f")
show("longest emission time", tau_2 / 1e3, "ms", ".1f")
show("C_F", c_fe, "uF/cm2")
show("C_S", c_s, "uF/cm2")
show("V_T0 at zero net charge", v_t0, "V")
show("erased threshold", vt_erased, "V")
show("window if no electron were captured", delta_p / c_fe, "V", ".2f")
show("interlayer field if none captured", 10 * pulse_field(s_erased + delta_p), "MV/cm", ".1f")
show("peak interlayer field with capture", 10 * peak_field, "MV/cm", ".2f")
show("switching lag t_s", lag_time, "us")
show("interlayer field at pulse end", 10 * e_end, "MV/cm", ".2f")
show("net charge at pulse end", s_end, "uC/cm2", ".2f")
show("captured electrons", captured, "cm^-2", ".3e")
show("escaping share of captured", 100 * n_escape / captured, "%", ".1f")
show("V_T just after pulse", vt_after, "V")
show("V_T shift if half the P switched", 1e3 * (vt_after_half - vt_after), "mV", ".2f")
show("window just after pulse", window_0, "V")
show("full recovery q n_f/C_F", recovery, "V")
show("final window", window_final, "V")
show("fraction still trapped at opening", f_star, "(none)")
show("opening time, formula", t_open, "us", ".1f")
show("opening time, level sum", t_open_sum, "us", ".1f")
show("delay for 0.5 V window", t_half_volt / 1e3, "ms", ".2f")
for t in [1.0, 10.0, 100.0, 1e3, 1e4, 1e5]:
    show(f"window after {t:.0f} us", window_0 + recovery * (1 - remaining(t)), "V")
show("V_G=0 interlayer field, start", 10 * field_il(phi_start), "MV/cm", ".2f")
show("V_G=0 interlayer field, opening", -10 * outward_open, "MV/cm", ".2f")
show("V_G=0 interlayer field, final", 10 * field_il(phi_final), "MV/cm", ".2f")
show("V_G=0 hafnia field, final", 10 * field_fe(phi_final), "MV/cm", ".2f")
show("V_G=0 hafnia field, erased", 10 * field_fe(phi_erased), "MV/cm", ".2f")
show("V_G=0 hafnia field, all escaped", 10 * field_fe(phi_bare), "MV/cm", ".2f")
show("coercive field, rough", 10 * coercive, "MV/cm", ".1f")
show("band bending at pulse end, rough quantum estimate", psi_quantum, "V")
show("opening time, traps 1 nm deep", t_open_deep, "us", ".1f")
show("opening time, field-aided emission", t_open_field, "us", ".1f")
show("0.5 V delay, field-aided emission", t_half_field / 1e3, "ms", ".2f")
show("opening time at 358 K, thermal", t_open_hot, "us", ".2f")
print("tests ok")
```

It prints:

```
hafnia thickness: 10.0 nm
interlayer thickness: 0.8 nm
relative permittivity hafnia: 30.0 (none)
relative permittivity interlayer: 3.9 (none)
acceptor density: 1.0e+17 cm^-3
flat-band voltage: -0.40 V
pulse voltage: 3.50 V
pulse length: 10.0 us
switching time constant: 0.20 us
switched polarization: 20.0 uC/cm2
net charge erased: -2.50 uC/cm2
band bending in pulse, chosen: 1.20 V
capture current at reference field: 10.0 A/cm2
reference field: 10.0 MV/cm
capture field slope E_0: 1.0 MV/cm
escaping electrons: 2.50e+13 cm^-2
shortest emission time: 1.0 us
longest emission time: 100.0 ms
C_F: 2.656 uF/cm2
C_S: 1.644 uF/cm2
V_T0 at zero net charge: 0.594 V
erased threshold: 1.535 V
window if no electron were captured: 7.53 V
interlayer field if none captured: 44.2 MV/cm
peak interlayer field with capture: 12.08 MV/cm
switching lag t_s: 0.831 us
interlayer field at pulse end: 4.90 MV/cm
net charge at pulse end: -4.44 uC/cm2
captured electrons: 1.369e+14 cm^-2
escaping share of captured: 18.3 %
V_T just after pulse: 2.265 V
V_T shift if half the P switched: 3.15 mV
window just after pulse: -0.730 V
full recovery q n_f/C_F: 1.508 V
final window: 0.778 V
fraction still trapped at opening: 0.516 (none)
opening time, formula: 148.2 us
opening time, level sum: 148.4 us
delay for 0.5 V window: 7.24 ms
window after 1 us: -0.626 V
window after 10 us: -0.353 V
window after 100 us: -0.052 V
window after 1000 us: 0.249 V
window after 10000 us: 0.539 V
window after 100000 us: 0.749 V
V_G=0 interlayer field, start: -5.05 MV/cm
V_G=0 interlayer field, opening: -1.82 MV/cm
V_G=0 interlayer field, final: 0.21 MV/cm
V_G=0 hafnia field, final: 0.19 MV/cm
V_G=0 hafnia field, erased: 0.70 MV/cm
V_G=0 hafnia field, all escaped: -2.96 MV/cm
coercive field, rough: 1.0 MV/cm
band bending at pulse end, rough quantum estimate: 1.198 V
opening time, traps 1 nm deep: 276.1 us
opening time, field-aided emission: 95.2 us
0.5 V delay, field-aided emission: 30.95 ms
opening time at 358 K, thermal: 4.43 us
tests ok
```
